# Why a saturated ALD cycle can leave most sites empty

**Question**

I am planning a TiN liner for an interconnect trench, grown by atomic layer deposition (ALD) from TiCl\(_4\) and NH\(_3\), before the metal fill. The trench is 20 nm wide and 40 nm deep, and I want 3 nm on each wall. My reasoning was that a saturated cycle fills every surface site, so each cycle adds one atomic layer and 15 cycles suffice. A colleague says that saturation guarantees no such thing. If the growth no longer changes when I lengthen the pulse, what could still be empty? And can the coverage be calculated for a simple case, say a square lattice on which each adsorbed molecule blocks its four nearest neighbours?

**Answer**

Your colleague is right. Saturation means that no further molecule can adsorb. A site may be unavailable because it is filled, or because a neighbouring molecule covers it. A pulse-length test cannot tell these apart.

**The model and its limits**

Take a large square lattice of \(N\) equivalent sites. Molecules arrive at random, stick irreversibly and do not move. A site can accept a molecule if it and its four nearest neighbours are empty. Let \(\theta=M/N\) be the number of adsorbed molecules per site; a full monolayer means \(\theta=1\).

Counting alone bounds the saturated coverage. With periodic edges there are \(2N\) nearest-neighbour bonds. Each molecule touches four bonds, and no bond can be touched by two molecules, so \(4M\le 2N\). In the saturated state each of the \(N-M\) empty sites has at least one filled neighbour, while \(M\) molecules have \(4M\) neighbouring positions, so \(N-M\le 4M\). Hence

\[
\frac15\le\theta\le\frac12 .
\]

A full monolayer is therefore impossible in this model, however long the pulse. Reaching \(1/2\) requires exactly one filled end on every bond, which means that one of the two checkerboard sublattices is completely filled. Random arrivals land on both sublattices and cannot move afterwards, so the final state lies below \(1/2\).

**How the coverage grows**

Let \(k\) be the rate of adsorption attempts per site and \(\tau=kt\). A blocked site stays blocked, because nothing desorbs or moves. Only the first attempt at each site therefore matters. The fraction of sites attempted at least once is

\[
y=1-e^{-\tau},\qquad \frac{dy}{d\tau}=e^{-\tau}.
\]

For a connected set of sites \(A\), let \(\partial A\) be the sites outside \(A\) that neighbour it, and let \(G(A)\) be the probability that all of \(A\) and \(\partial A\) are empty. This condition can be destroyed in two ways:

- A molecule lands on a site in \(A\). All neighbours of that site belong to \(A\cup\partial A\) and are empty, so the attempt succeeds. The \(|A|\) sites contribute \(-|A|\,G(A)\).
- A molecule lands on \(x\) in \(\partial A\). This succeeds if the remaining neighbours of \(x\) are empty too, which has probability \(G(A\cup x)\).

Therefore

\[
\frac{dG(A)}{d\tau}=-|A|\,G(A)-\sum_{x\in\partial A}G(A\cup x).
\]

Now write \(G(A)=e^{-|A|\tau}g(A)\). The set \(A\cup x\) has one more site, so its exponential carries one more factor \(e^{-\tau}\):

\[
e^{-|A|\tau}\left[\frac{dg(A)}{d\tau}-|A|g(A)\right]
=-|A|e^{-|A|\tau}g(A)-e^{-(|A|+1)\tau}\sum_{x\in\partial A}g(A\cup x).
\]

The terms with \(|A|g(A)\) cancel. Dividing by \(e^{-|A|\tau}\), and then by \(dy/d\tau=e^{-\tau}\), gives

\[
\frac{dg(A)}{dy}=-\sum_{x\in\partial A}g(A\cup x),\qquad g(A)=1\ \text{at}\ y=0 .
\]

The coverage grows when an attempt hits a site that is empty with four empty neighbours. So \(d\theta/d\tau=G(\text{one site})=e^{-\tau}g_1\), where \(g_1\) is \(g\) for a single site, and

\[
\frac{d\theta}{dy}=g_1(y).
\]

Each further derivative adds one neighbouring site to the cluster and one minus sign. At \(y=0\) every \(g\) equals 1, so the \(n\)th derivative of \(\theta\) is \((-1)^{n-1}c_n\), where \(c_n\) counts the ordered ways of growing a connected cluster from one given site to \(n\) sites:

\[
\theta(y)=\sum_{n\ge1}(-1)^{n-1}\frac{c_n}{n!}\,y^n .
\]

The first counts can be done by hand. One site has 4 neighbours, so \(c_2=4\). A pair has 6, so \(c_3=4\cdot6=24\). Of those 6 additions, 2 give a straight triple with 8 neighbours and 4 give a bent triple with 7, so \(c_4=4(2\cdot8+4\cdot7)=176\). Thus

\[
\theta=y-2y^2+4y^3-\frac{22}{3}y^4+\cdots
\]

The first term is unhindered adsorption; the second is the initial loss to blocking.

**A case that can be summed**

On a chain, where each molecule blocks two neighbours, a connected cluster can grow at either end. Hence \(c_n=2^{n-1}\), and

\[
\theta_{\rm chain}(y)=\frac12\sum_{n\ge1}(-1)^{n-1}\frac{(2y)^n}{n!}
=\frac{1-e^{-2y}}2 .
\]

At saturation \(y=1\), which gives \((1-e^{-2})/2=0.4323\). Direct simulation gives 0.4320. The densest packing is again \(1/2\), and random arrival again falls short of it.

**The square lattice**

The simulation follows from the first-attempt argument. Give every site an independent random number between 0 and 1, its value of \(y\) at the first attempt. Visit the sites in increasing order and fill each one that has no filled neighbour. The molecules placed before a chosen \(y\) give \(\theta(y)\), and the completed list gives the saturated, or jamming, coverage \(\theta_J\).

For the series I used the counts up to \(c_{12}\). It cannot simply be added up at \(y=1\): the twelfth term alone is about \(-161\). A Padé approximant, a ratio of two polynomials with the same initial series, is used instead. This is a numerical resummation without a rigorous error bound, so it needs the simulation beside it. Eight periodic lattices of \(700\times700\) sites give:

| \(y\) | simulation | series, resummed |
|---|---|---|
| 0.2 | 0.1432 | 0.1433 |
| 0.5 | 0.2561 | 0.2562 |
| 0.8 | 0.3269 | 0.3268 |
| 1.0 | 0.3644 | 0.3643 |

With polynomials of degree 5 instead of 6, the last series value is 0.3640. On \(2000\times2000\) lattices the jamming coverage is \(0.36415\pm0.00003\), so both entries in the last row are high by 1 to \(3\times10^{-4}\). The results support three digits:

\[
\theta_J\approx0.364 .
\]

About 36% of the sites hold a molecule, and the other 64% are empty but blocked. Relative to the densest allowed packing, the layer is \(0.364/0.5\approx73\%\) full. If "monolayer" is defined as the saturated precursor layer itself, each saturated cycle gives one by definition, but that is not one atomic layer of film.

**Why a longer pulse does not help**

Near saturation, expand \(\theta\) about \(y=1\). Since \(1-y=e^{-kt}\),

\[
\theta_J-\theta(t)\approx g_1(1)\,e^{-kt},\qquad g_1(1)\approx0.18 .
\]

The remaining deficit vanishes exponentially, but the limit is \(\theta_J\), not 1. A flat curve of growth against pulse length shows that this exponential has died out. This holds for immobile molecules; if they can hop, the coverage keeps creeping up with exposure, as shown below.

**Your liner**

Take a rough TiN lattice constant \(a=0.424\) nm and an ideal rocksalt (001) surface. The metal sites form a square lattice of spacing \(a/\sqrt2=0.300\) nm, with density \(2/a^2\). The film volume per TiN unit is \(a^3/4\). If every adsorbed Ti atom stays, the second reactant removes all ligands, and each cycle starts with a full set of sites, the growth per cycle is

\[
h=\theta\,\frac{2}{a^2}\,\frac{a^3}{4}=\frac{\theta a}{2}.
\]

A full monolayer would give 0.212 nm, hence \(3/0.212=14.2\), or your 15 cycles. Nearest-neighbour exclusion gives \(0.364\times0.212=0.077\) nm, hence 39 cycles. In this model your 15 cycles would leave only \(15\times0.0772=1.16\) nm on each wall.

Could the trench bottom simply be underexposed? Take rough values of 673 K, 0.1 Torr of TiCl\(_4\), a sticking probability of 0.01 on an available site, and a 2 s pulse. With molecular mass \(m\), the impingement flux is

\[
\frac{P}{\sqrt{2\pi m k_BT}}=9.8\times10^{22}\ \mathrm{m^{-2}\,s^{-1}} .
\]

Multiplying by the site area and the sticking probability gives \(k=88\ \mathrm{s^{-1}}\) on an open surface.

The least favourable place for direct flux is the bottom of a side wall when the liner is complete and the opening is \(w=20-2\cdot3=14\) nm. The depth stays at \(d=40\) nm if floor and top surface grow equally. For a long trench, the cosine law gives directions at angle \(\varphi\) from the wall normal, in the cross-section, a weight \(\tfrac12\cos\varphi\,d\varphi\). The opening spans \(\varphi_0\) to \(\pi/2\), with \(\tan\varphi_0=d/w\), so the direct fraction is

\[
F=\frac12\int_{\varphi_0}^{\pi/2}\cos\varphi\,d\varphi
=\frac12\left(1-\frac{d}{\sqrt{d^2+w^2}}\right)=0.028 .
\]

This gives \(kt\approx88\times2\times0.028\approx5\) and \(\theta=0.363\). Doubling the pulse gives 0.364, a relative gain of 0.3%. Molecules rebounding from the walls add to the exposure, so the direct flux is a lower estimate, provided the stated pressure is maintained at the opening. For immobile molecules and these parameters, underexposure to TiCl\(_4\) does not explain the missing coverage. The sticking probability is a guess: at 0.001 the direct flux alone gives only \(kt\approx0.5\) and no longer shows saturation. The NH\(_3\) pulse is not examined here and needs its own estimate.

**How far to trust 0.364 for real TiN**

The number belongs to the model and depends strongly on the range of exclusion. TiCl\(_4\) is roughly 0.6 nm across, while diagonal sites are only 0.424 nm apart. Even if the molecule loses some chlorine on adsorption, diagonal blocking is plausible. Simulating it gives \(\theta=0.187\), or 0.040 nm per cycle and 76 cycles: about half the growth of the simpler model. The next sites along the axes are \(2\times0.300=0.600\) nm away, on the edge of the same molecular size; blocking them too gives \(\theta=0.140\), or 0.030 nm per cycle and 102 cycles. Real growth from these precursors is roughly a few hundredths of a nanometre per cycle. That agreement in size does not prove the mechanism, since real films are not ideal (001) surfaces and ligand removal may be incomplete.

Other assumptions shift the result too:

- **Surface hopping** raises the coverage. On a \(64\times64\) lattice where each molecule attempts hops as often as each empty site receives adsorption attempts, \(\theta\) reached about 0.48 in a single run of 200 attempts per site on average. Without hops the same size of lattice gave 0.362. The value 0.48 is not a saturated one: with hops the coverage is about 0.41 after 5 attempts per site, 0.43 to 0.44 after 10, 0.46 after 30 and 0.48 to 0.49 after 200, still rising. In that case a longer pulse does add growth. The bound of \(1/2\) still holds, so growth cannot exceed 0.106 nm per cycle with this exclusion.
- **Missing reactive sites** lower it. An inactive site neither fills nor blocks, just like one not yet attempted. If a random fraction \(f\) is active, the final coverage per lattice site is therefore \(\theta(y=f)\). For \(f=0.8\) this is 0.327; per active site it is 0.41, because fewer neighbours compete.
- **Gas collisions and thermal expansion** are minor here. The mean free path in TiCl\(_4\) alone is about 0.4 mm, far larger than the trench, and linear expansion is about 0.3%.

Desorption, etching by by-products and precursor decomposition are not included. For the actual recipe, confirm that the pulses of both reactants saturate, measure thickness against cycle number on the same underlying surface, and read off the cycle count at 3 nm. Then check the wall thickness in a cross-section of the trench, since a flat test surface does not show whether the bottom is covered equally. The slope alone is not enough, because the first cycles on a foreign surface may grow at a different rate. In the numerical output below, only the first three digits of \(\theta_J\) are significant.

## Values computed for the example and the checks

```
Chain jamming coverage: formula 0.43233, simulated 0.43195
Cluster growth counts c_1..c_12: 1 4 24 176 1504 14560 156768 1852512 23783264 329070176 4874845920 76898357216
Simulation: 8 periodic lattices of 700 x 700 sites
  y = 0.2: theta simulated 0.14323, series 0.14329
  y = 0.5: theta simulated 0.25613, series 0.25620
  y = 0.8: theta simulated 0.32691, series 0.32677
  y = 1.0: theta simulated 0.36442, series 0.36428
Standard error of simulated jamming coverage: 0.00008
Jamming coverage, Pade [5/5] 0.364002, [6/6] 0.364276
Final slope dtheta/dy at y=1: series 0.1772
  simulated over last 0.02 of y: 0.1758
Active-site fraction 0.8: theta simulated 0.3267, series 0.3268
Diagonals also excluded: theta 0.1871
64 x 64 lattice, no hops: theta 0.3616
64 x 64 lattice, hops, 200 sweeps: theta 0.4797
TiN lattice constant (rough) 0.424 nm, site spacing 0.300 nm
Site density 11.12 per nm2, formula-unit volume 0.01906 nm3
Trench width 20 nm, depth 40 nm, liner 3 nm
  full monolayer: 0.2120 nm/cycle, 15 cycles
  nearest-neighbour exclusion: 0.0772 nm/cycle, 39 cycles
  diagonals also excluded: 0.0397 nm/cycle, 76 cycles
  densest packing, 1/2: 0.1060 nm/cycle, 29 cycles
Thickness after 15 cycles at theta_J: 1.16 nm
TiCl4 molar mass 189.68 g/mol, temperature 673 K
Pressure 0.1 Torr, sticking 0.01 (rough), pulse 2 s
Impingement flux 9.832e+22 per m2 per s
Attempt rate on open surface 88.4 per site per s
Opening after liner 14 nm, direct flux fraction at corner 0.0281
Corner exposure kt (direct flux only) 4.96
Corner theta: one pulse 0.36303, doubled pulse 0.36427
Corner theta from exponential law, one pulse: 0.36304
Mean free path (rough diameter 0.6 nm) 436 um
Linear thermal expansion to 673 K (rough) 0.34 percent
```
